# Why the interface dangling-bond linewidth grows with microwave frequency

## Definitions and conventions

A dangling bond at the (111)Si/SiO2 interface, the P\(_b\) centre, is a silicon atom with three back bonds and one orbital holding a single electron. That orbital points along the interface normal, taken as \(z\). The magnetic field makes an angle \(\theta\) with \(z\), and \(\alpha\) is the angle between \(z\) and each back bond. The spectrometer holds the frequency \(\nu\) fixed and sweeps the field.

The algebra is in atomic units, where the Bohr magneton is \(1/2\). The Zeeman energy is \(\tfrac12\mathbf B\cdot(\mathbf L+g_e\mathbf S)\), and a spin 1/2 with effective factor \(g\) is split by \(gB/2\). Resonance at \(\omega=2\pi\nu\) therefore occurs at

\[
B=\frac{2\omega}{g}.
\]

Two measures of width are needed. The rms width is the square root of the variance of the absorption line. The peak-to-peak width is the distance between the extremes of its field derivative, which for a Gaussian is twice the rms width.

The question is why the line broadens with frequency, and whether adding a constant hyperfine width separates the two causes. Strain does produce a width proportional to frequency. The constant, however, belongs in a convolution, and a sum of widths represents that convolution only for particular line shapes.

## From bond angle to energy level

Let \(\eta\) be the s share of the dangling orbital:

\[
|h\rangle=\sqrt{\eta}\,|s\rangle+\sqrt{1-\eta}\,|p_z\rangle .
\]

The three equivalent back hybrids share the remaining s character, so each has s share \(q=(1-\eta)/3\). Orthogonality to \(|h\rangle\) requires

\[
\sqrt{\eta q}+\sqrt{(1-\eta)(1-q)}\cos\alpha=0 .
\]

Moving the second term across, squaring and inserting \(q\) gives

\[
\cos^2\alpha=\frac{\eta q}{(1-\eta)(1-q)}=\frac{\eta}{2+\eta}
\quad\Rightarrow\quad \eta=2\cot^2\alpha .
\]

A planar site, \(\alpha=90^\circ\), has a pure p orbital. The tetrahedral angle, with \(\cos\alpha=-1/3\), gives \(\eta=1/4\). Differentiation yields

\[
\eta'=\frac{d\eta}{d\alpha}=-\frac{4\cot\alpha}{\sin^2\alpha},
\]

which is positive for \(\alpha>90^\circ\).

The orbital energy is \(E_h=E_p-\eta E_{sp}\), where \(E_{sp}=E_p-E_s\). Hence \(dE_h/d\alpha=-E_{sp}\eta'\): bending the back bonds away from the planar arrangement lowers the level.

The example uses round values, \(\alpha=105^\circ\) with an rms spread of \(1^\circ\), and \(E_{sp}=7.0\) eV. Then \(\eta=0.144\) and \(\eta'=1.149\) per radian. The rms level spread is \(7.0\times1.149\times0.01745=0.140\) eV.

## From energy level to g

The orbital moment is kept on the central atom only. Filled bonding levels lie \(\Delta_v\) below the dangling level and have central-atom weight \(c^2\) in \(p_x\) or \(p_y\). Empty antibonding levels lie \(\Delta_c\) above, with weight \(d^2=1-c^2\). For independent electrons, resonance moves one electron between the two spin partners of \(|h\rangle\), so their one-electron splitting is what is measured.

Put the field along \(x\). A real orbital has no mean orbital moment, so the first correction to \(g\) is a second-order cross term between \(\zeta\mathbf L\cdot\mathbf S\) and \(\tfrac12BL_x\). The operator \(L_x\) takes \(p_z\) to \(-ip_y\) and annihilates s. Its squared matrix elements from \(|h\rangle\) are thus \((1-\eta)c^2\) and \((1-\eta)d^2\). For the same intermediate state only the \(L_xS_x\) part of spin-orbit coupling contributes, because \(L_y\) leads to \(p_x\) and \(L_z\) gives zero. The two orders of the cross term supply a factor 2:

\[
H_{\rm eff}=\tfrac12BS_x\left\{g_e+2\zeta(1-\eta)\left[\frac{c^2}{\Delta_v}-\frac{d^2}{\Delta_c}\right]\right\}.
\]

The signs are those of \(E_h-E_n\), positive for levels below and negative for levels above. Calling the square bracket \(Q\),

\[
g_\perp=g_e+2\zeta(1-\eta)Q .
\]

With the field along \(z\), \(L_z|h\rangle=0\), and no shift of first order in \(\zeta\) appears.

For \(\zeta=0.018\) eV, \(\Delta_v=2.0\) eV, \(\Delta_c=3.0\) eV and \(c^2=0.65\), one has \(Q=0.325-0.117=0.208\) per eV. The shift is \(2\times0.018\times0.856\times0.208=0.0064\). Diagonalizing the same one-electron model gives \(g_\perp=2.00867\), a shift of 0.00636, and \(g_\parallel=2.00222\). The gaps and weights are effective inputs, not consequences of \(E_h=E_p-\eta E_{sp}\): they place the weighted centre of the \(p_x\) levels 0.25 eV below \(E_h\), whereas that relation puts \(E_p\) 1.0 eV above it. Forcing the centre to 1.0 eV would need \(c^2=0.40\) and give \(Q\approx0\). The size of the shift therefore rests on the choice of \(c^2\), while the strain slope derived below hardly changes with it for these gaps.

Strain acts on \(g_\perp\) in two ways. It changes the p share, \(d(1-\eta)/d\alpha=-\eta'\), and it moves the level between its neighbours. Since \(d\Delta_v=dE_h\) and \(d\Delta_c=-dE_h\),

\[
\frac{dQ}{dE_h}=-\frac{c^2}{\Delta_v^2}-\frac{d^2}{\Delta_c^2}.
\]

Multiplying by \(dE_h/d\alpha=-E_{sp}\eta'\) makes this contribution positive:

\[
\frac{dg_\perp}{d\alpha}=2\zeta\eta'\left[(1-\eta)E_{sp}\left(\frac{c^2}{\Delta_v^2}+\frac{d^2}{\Delta_c^2}\right)-Q\right].
\]

The two terms in the bracket are 1.21 and 0.21 per eV. In this model the level shift dominates, and the loss of p character opposes it. The balance depends on the gaps: with bonding levels alone the ratio of the two terms is \((1-\eta)E_{sp}/\Delta_v=6.0\text{ eV}/\Delta_v\), so they nearly cancel for a gap near 5 eV, as in the silyl radical SiH\(_3\). The slope is 0.0413 per radian, against 0.0409 from diagonalization. It vanishes with \(\zeta\), because strain reaches the spin through spin-orbit coupling.

A \(1^\circ\) spread gives \(\sigma_g=0.00072\) by the linear formula. Diagonalizing at each angle of a Gaussian distribution gives 0.00073, which includes the nonlinear dependence of \(g\) on \(\alpha\).

## Why frequency enters

At fixed \(\omega\), differentiating the resonance condition gives

\[
\delta B=-\frac{2\omega}{g^2}\delta g=-B\frac{\delta g}{g}.
\]

A centre with a different \(g\) must be brought to the same Zeeman splitting, and the field correction is a fixed fraction of the field. At 9.5 GHz the resonance is at 337.9 mT and the strain rms width is \(337.9\times0.00073/2.009=0.123\) mT. At 34 GHz it is 0.441 mT, or 4.41 gauss.

The scaling holds for the whole distribution, even a skewed one. Measured from the field \(2\omega/g_0\) of a reference \(g_0\), the shift is

\[
2\omega\left(\frac1g-\frac1{g_0}\right)=\nu y,\qquad y=4\pi\left(\frac1g-\frac1{g_0}\right),
\]

and \(y\) does not depend on frequency.

## The constant part is not a simple width

A neighbouring site holds a \(^{29}\)Si nucleus, of spin 1/2, with probability \(p=0.047\). A hyperfine energy \(Am_I\) added to the transition energy shifts the resonance field by \(-2Am_I/g\). This does not contain \(\omega\). Its dependence on the small spread of \(g\) is neglected, so site \(k\), with hyperfine splitting \(a_k=2|A_k|/g\) in field units, shifts the line by \(\pm a_k/2\), with probability \(p/2\) for each sign.

The Fourier transform of a distribution is the mean of \(e^{i\tau x}\), and for independent shifts the means multiply. Including a residual Gaussian of rms width \(\sigma_0\), the constant part has the transform

\[
K(\tau)=e^{-\sigma_0^2\tau^2/2}\prod_k\left[1-p+p\cos\frac{a_k\tau}{2}\right].
\]

Each site has zero mean shift and variance \(p(a_k/2)^2\), so the total variance is

\[
M_0=\sigma_0^2+\sum_k\frac{pa_k^2}{4}.
\]

Take three sites with \(a=1.5\) mT, six with 0.3 mT, and \(\sigma_0=0.05\) mT. The terms are \(0.0025+0.0793+0.0063=0.0882\) mT\(^2\), an rms width of 0.297 mT. Yet the peak-to-peak width is 0.096 mT, close to \(2\sigma_0\). The inner three sites contain no \(^{29}\)Si in \(0.953^3=87\%\) of centres. The other 13% supply 90% of the variance, through weak satellites that the central peak-to-peak width hardly registers.

## How the two parts combine

If strain is independent of the nuclear configuration, the total shift is a sum of independent variables, and the transform of the normalized line is

\[
F_\nu(\tau)=K(\tau)G(\nu\tau),\qquad G(q)=\langle e^{iqy}\rangle .
\]

The variances add, and for a small spread

\[
M(\nu)=M_0+\left(\frac{B\sigma_g}{g}\right)^2 .
\]

At 34 GHz this gives \(0.0882+0.441^2=0.283\) mT\(^2\), or 0.532 mT rms, in agreement with the explicitly summed line.

Two pure cases show when widths obey a simple rule. A Lorentzian of half-width \(w\) has transform \(e^{-w|\tau|}\), and a product of two such factors adds the \(w\). A Gaussian has \(e^{-\sigma^2\tau^2/2}\), and a product adds the \(\sigma^2\). Adding a constant width is therefore right for two Lorentzians, and addition in quadrature for two Gaussians. The present constant part is neither.

The summed lines have peak-to-peak widths of 0.275, 0.504 and 0.861 mT at 9.5, 20 and 34 GHz. A straight line through the outer two has slope \((0.861-0.275)/24.5=0.0239\) mT/GHz and intercept 0.048 mT, half the true 0.096 mT. Its slope, read as twice a Gaussian rms width, gives \(\sigma_g=0.00068\), 8% below the ensemble value.

Quadrature gives \(\sigma_g=0.00071\), 4% low, but a squared intercept of 0.0193 mT\(^2\). That corresponds to 0.139 mT, 45% above the true constant width. At 20 GHz the straight line predicts 0.526 mT and quadrature 0.519 mT, against the actual 0.504 mT. Data good to 5% would not expose either rule.

Satellites explain part of this failure. Consider a central Gaussian of rms width \(\sigma\), whose derivative has its minimum at \(x=\sigma\), and add a weak copy centred at \(x_0\). The copy's second derivative at \(x=\sigma\) has the sign of \(z^2-1\), with \(z=(\sigma-x_0)/\sigma\). A positive value moves the minimum inward, a negative one outward.

For the satellites at \(\pm0.15\) mT, the nearer one dominates in the two cases compared here. In the constant part alone, \(\sigma=0.05\) mT and \(z=-2\), so the line narrows. At 9.5 GHz, strain and residual width together give \(\sigma=0.13\) mT and \(z\approx-0.1\), so it widens. The same nuclei thus change the peak-to-peak width in opposite directions as strain broadening grows.

The 34 GHz line shows something further: 0.861 mT is slightly less than twice the strain rms width, 0.882 mT. The satellites do not cause this. A copy's second derivative is proportional to \((z^2-1)e^{-z^2/2}\), and with \(\sigma=0.444\) mT the sum over each pair is negative: \(-0.13\) for \(\pm0.15\) mT and \(-0.25\) for \(\pm0.75\) mT. They therefore push outward. A Gaussian strain distribution, widened by the residual Gaussian, would also exceed 0.882 mT. The deficit must come from the non-Gaussian strain distribution, which the nonlinear dependence of \(g\) on \(\alpha\) produces.

Even the question of which mechanism dominates depends on the measure. The variances are equal at 22.9 GHz. Twice the strain rms width, about 0.026 mT per GHz, already matches the constant peak-to-peak width near 4 GHz.

## A separation without an assumed shape

Take lines at \(\nu_1<\nu_2\) and divide their transforms. The constant factor cancels:

\[
R(\tau)=\frac{F_{\nu_2}(\tau)}{F_{\nu_1}(\tau)}=\frac{G(\nu_2\tau)}{G(\nu_1\tau)} .
\]

Let \(r=\nu_1/\nu_2\). Replacing \(\tau\) by \(r^n\tau\) makes each denominator equal to the next numerator, so

\[
\prod_{n=0}^{N}R(r^n\tau)=\frac{G(\nu_2\tau)}{G(\nu_2r^{N+1}\tau)}\longrightarrow G(\nu_2\tau),
\]

because \(G\) is continuous and \(G(0)=1\). The constant part follows from \(K(\tau)=F_{\nu_1}(\tau)/G(\nu_1\tau)\).

The transforms in the denominators must not vanish at the values used. Both fields must also be measured from the same \(g_0\); another common choice merely adds a constant to \(y\). A derivative spectrum \(I'(x)\) serves as well in the absence of noise, since integration by parts gives

\[
F(\tau)=\frac{i}{\tau}\int I'(x)e^{i\tau x}\,dx .
\]

For the noise-free lines at 9.5 and 34 GHz, this procedure returns \(K=0.8593\) at \(\tau=2\) per mT, equal to the product formula at the printed precision.

If only \(\sigma_g\) is wanted, a Gaussian \(G\) may be assumed while \(K\) stays arbitrary. With \(\sigma_y^2\) the variance of \(y\),

\[
\ln\frac{|F_{\nu_1}|}{|F_{\nu_2}|}=\frac{\tau^2}{2}(\nu_2^2-\nu_1^2)\sigma_y^2 .
\]

At \(\tau=2\) per mT this yields \(\sigma_g=0.00072\), 1.5% below the ensemble value. The difference comes from even cumulants of \(y\) beyond the second. Independent noise of 1% of the absorption peak at each of 1601 points, spaced by 0.01 mT, scatters the result by 0.000014, or 2%. Moderately larger \(\tau\) reduces this scatter, but the Gaussian assumption then costs more: at \(\tau=4\) per mT the result is about 5% low. At still larger \(\tau\) the transforms become small and noise limits the recovery. These figures are for noise on the absorption. A recorded derivative is less forgiving, because the factor \(1/\tau\) and the normalization by its first moment amplify noise: 1% of the derivative peak on the same grid scatters \(\sigma_g\) by about 25% at \(\tau=2\) per mT and 6% at \(\tau=4\) per mT.

## What frequency cannot identify

Frequency separates Zeeman-type broadening from field-independent broadening. It does not name the mechanisms. Dipolar and lifetime widths can enter \(K\) beside hyperfine shifts, and a spread of bond axes also gives a width proportional to field.

Angle helps with the second ambiguity. From \(g^2=g_\parallel^2\cos^2\theta+g_\perp^2\sin^2\theta\), neglecting the small strain shift of \(g_\parallel\),

\[
\delta g=\frac{g_\perp}{g}\sin^2\theta\,\delta g_\perp+\frac{g_\perp^2-g_\parallel^2}{g}\sin\theta\cos\theta\,\delta\theta .
\]

At \(45^\circ\), strain gives a spread of 0.00036 and an rms tilt of \(1^\circ\) gives 0.00011. At \(90^\circ\) the linear tilt term vanishes, and a \(1^\circ\) tilt changes \(g\) by only \(-2\times10^{-6}\). A frequency-proportional width there cannot come from small tilts. With the field along the axis both linear terms vanish, so the line is nearly free of strain broadening. Its constant part need not equal that at \(90^\circ\), however, because hyperfine splittings can depend on angle.

## The model beside real interfaces

The parameters are rough values for thermally oxidised (111) silicon. The model's \(g_\perp\) and its spread have the right size for the P\(_b\) centre, but both follow from round inputs, so the agreement does not determine the real spread of bond angles. Its \(g_\parallel\) is less good: the real value lies roughly 0.001 below \(g_e\), whereas the model gives 0.0001. This would raise the tilt term by about 15% and leaves the strain result at \(90^\circ\) nearly unchanged. The model also omits centres whose own atom is \(^{29}\)Si. Their lines lie several mT from the centre and must be excluded or subtracted before a transform is taken.

Other omissions can be sized for the same numbers. With the weights \(c^2\) and \(d^2\) held fixed, weaker back-bond coupling at larger \(\alpha\) would add about 0.000045 to \(\sigma_g\), or 6%. On the same basis, low-symmetry strain of similar size contributes about 0.00017; if independent, it raises \(\sigma_g\) by 2 to 3% in quadrature. A change of coupling also alters the weights, which can make both contributions somewhat larger, so these figures give only the order of magnitude. The dipolar field of one neighbour at the mean spacing is 0.02 mT at \(5\times10^{12}\) cm\(^{-2}\), but this understates the broadening. Randomly placed centres in a plane multiply \(K\) by \(e^{-(b\tau)^{2/3}}\) with \(b\) near 0.1 mT. This long-tailed, non-Gaussian factor would raise the constant peak-to-peak width from 0.096 mT to 0.12–0.14 mT. If the inner hyperfine shifts follow the p share of the dangling orbital alone, strain changes them by about 0.018 mT. The moving level also changes the orbital's weight on neighbouring atoms; that effect is not included and may be larger. Second-order hyperfine shifts are near 0.002 mT at 9.5 GHz.

The assumption of a single bond axis does not carry over to (100) silicon, where dangling bonds have several orientations. If the field lies along one ⟨111⟩ bond axis, another such axis is at \(70.5^\circ\) to it, where \(\sin^2\theta=8/9\). The two \(g\) values then differ by about \(\tfrac89(g_\perp-g_\parallel)=0.0057\), which is about 1.0 mT at 9.5 GHz. That separation also grows with frequency and exceeds the strain width found here. It must be resolved, or removed by choosing a field direction that makes the axes equivalent, before the remaining growth is assigned to strain.

The numerical output below lists the inputs and results used here.

## Computed values

```
spin-orbit 0.018 eV, s-p gap 7.0 eV
gaps: bonding 2.0 eV, antibonding 3.0 eV
central shares: bonding 0.65, antibonding 0.35
bond angle 105.0 deg, rms spread 1.0 deg
s share 0.1436, p share 0.8564
ds-share/dalpha 1.1487 per rad
rms level spread 0.1403 eV
free-electron g 2.002319
g perpendicular 2.008674, parallel 2.002220
g_perp - g_free: formula 0.006423, diagonalized 0.006355
dg_perp/dalpha: formula 0.04131, diagonalized 0.04091 per rad
dg_par/dalpha -0.000285 per rad
g spread: linear formula 0.000721, ensemble 0.000733
29Si abundance 0.047
hyperfine shell: 3 sites, splitting 1.5 mT
hyperfine shell: 6 sites, splitting 0.3 mT
residual rms width 0.05 mT
constant part: variance 0.08816 mT^2, rms 0.2969 mT
constant part: peak-to-peak 0.0958 mT
9.5 GHz: field 337.91 mT, strain rms 0.1232 mT
   total rms 0.3215 mT, peak-to-peak 0.2750 mT
20.0 GHz: field 711.39 mT, strain rms 0.2595 mT
   total rms 0.3943 mT, peak-to-peak 0.5037 mT
34.0 GHz: field 1209.37 mT, strain rms 0.4411 mT
   total rms 0.5317 mT, peak-to-peak 0.8607 mT
equal-variance frequency 22.88 GHz
separations use 9.5 and 34.0 GHz
linear: g spread 0.000675, constant 0.0479 mT
quadrature: g spread 0.000705, constant squared 0.01931 mT^2
true constant peak-to-peak squared 0.00918 mT^2
Fourier: g spread 0.000722 at tau 2.0 per mT
Fourier g scatter, 1% absorption noise per point 0.000014
noise model: field step 0.010 mT, 1601 points
K at tau 2.0 per mT: recovered 0.859348, formula 0.859348
45 deg: g spread from strain 0.000355
45 deg: g spread from 1 deg tilt 0.000113
90 deg: g change from 1 deg tilt -1.96e-06
neglected dipolar field scale 0.0208 mT at 5e+12 cm^-2
neglected second-order hyperfine 0.00166 mT at 9.5 GHz
neglected hyperfine strain 0.0176 mT
neglected back-bond stiffening, g 0.000045
neglected low-symmetry strain, g 0.000166
```
